# Finite-difference estimators for path-integral energy and heat capacity: a program that tests the result

```python
# Coordinate-scaling finite-difference path-integral estimators (primitive, P beads).
# d_s = x_s - x_c, W(l) = mean_s V(x_c + l d_s), U(t) = beta (1+t) W(sqrt(1+t)),
# Un = d^n U/dt^n at t=0, f = number of coordinates, h = relative step in beta.
# Claims: Z(beta(1+t))/Z(beta) = (1+t)^(-f/2) <exp(-U(t)+U(0))>,
#   beta E = f/2 + <U1>,  C/kB = f/2 + var U1 - <U2>.
# Central differences D1, D2 give biases a h^2 (beta E) and b h^2 (C/kB) with
#   a = <U3>/6, b = cov(U1,U3)/3 - <U4>/12; no bias for quadratic V.
# Noise sigma per call (s^2 = beta^2 sigma^2/P): var D1 gains s^2(1+h^2)/(2h^2),
#   D2 gains variance s^2(6+2h^2)/h^4.  Numbers in eV, angstrom (A), u.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as sc
from numpy.polynomial import Chebyshev

mp.mp.dps = 40
kB = sc.k / sc.e
hb2 = sc.hbar**2 / (sc.atomic_mass * sc.e * 1e-20)   # hbar^2/(u A^2) in eV
hartree = sc.physical_constants['Hartree energy in eV'][0]
T, mass, k, g, q = 300.0, 1.0, 2.0, 2.0, 4.0
beta = 1 / (kB * T)
V = lambda x: x * x * (0.5 * k + x * (-g + q * x))
Vharm = lambda x: 0.5 * k * x * x

def chain(W):
    return (W[0] + W[1] / 2, (W[2] + 3 * W[1]) / 4, (W[3] + 3 * W[2] - 3 * W[1]) / 8,
            (W[4] + 2 * W[3] - 9 * W[2] + 9 * W[1]) / 16)

def scaledU(x, t, pot=V):
    c = x.mean(-1, keepdims=True)
    return beta * (1 + t) * pot(c + np.sqrt(1 + t) * (x - c)).mean(-1)

def fd(x, h, pot=V):
    up, u0, um = scaledU(x, h, pot), scaledU(x, 0.0, pot), scaledU(x, -h, pot)
    return (up - um) / (2 * h), (up - 2 * u0 + um) / h**2

def analytic(x):
    d = x - x.mean(-1, keepdims=True)
    d2 = d * d
    W = [V(x), d * x * (k + x * (-3 * g + 4 * q * x)), d2 * (k + x * (-6 * g + 12 * q * x)),
         d2 * d * (-6 * g + 24 * q * x), d2 * d2 * 24 * q]
    return [beta * u for u in chain([w.mean(-1) for w in W])]

def thermo(D1, D2, w=None):
    m = np.average(D1, weights=w)
    return np.array([0.5 + m, 0.5 + np.average((D1 - m)**2, weights=w) - np.average(D2, weights=w)])

def bias_coef(U, w=None):
    av = lambda z: np.average(z, weights=w)
    return np.array([av(U[2]) / 6, (av(U[0] * U[2]) - av(U[0]) * av(U[2])) / 3 - av(U[3]) / 12])

grid = np.linspace(-1.4, 1.6, 151)
dx = grid[1] - grid[0]

def lnZ(b, P, pot=V):          # trace of the P-th power of the transfer matrix
    al = mass * P / (b * hb2)
    v = pot(grid)
    K = dx * np.sqrt(al / (2 * np.pi)) * np.exp(-0.5 * al * (grid[:, None] - grid[None, :])**2
                                                - b * (v[:, None] + v[None, :]) / (2 * P))
    return np.log(np.sum(np.linalg.eigvalsh(K)**P))

def exactP(P):
    c = Chebyshev.interpolate(lambda t: np.array([lnZ(beta * (1 + s), P) for s in t]),
                              14, domain=[-0.2, 0.2])
    return np.array([-c.deriv(1)(0.0), c.deriv(2)(0.0)])

def ring(P):
    return 2 * np.eye(P) - np.roll(np.eye(P), 1, 0) - np.roll(np.eye(P), -1, 0)

# chain rule on a non-polynomial 2D potential
lam, R = sp.symbols('lam'), sp.Rational
beads = [(R(1, 3), R(-1, 5)), (R(-1, 2), R(2, 3)), (R(4, 5), R(1, 7))]
cx, cy = sum(p[0] for p in beads) / 3, sum(p[1] for p in beads) / 3
V2 = lambda x, y: (1 - sp.exp(-x))**2 + sp.cos(x * y) + y**2
Ws = sum(V2(cx + lam * (p[0] - cx), cy + lam * (p[1] - cy)) for p in beads) / 3
Wf = sp.lambdify(lam, Ws, 'mpmath')
Uc = chain([float(sp.diff(Ws, lam, n).subs(lam, 1).evalf(30)) for n in range(5)])
for n in range(1, 5):
    assert abs(float(mp.diff(lambda t: (1 + t) * Wf(mp.sqrt(1 + t)), 0, n)) - Uc[n - 1]) < 1e-12

print(f"T = {T:.0f} K, m = {mass:.0f} u, k = {k:.0f} eV/A^2, g = {g:.0f} eV/A^3, q = {q:.0f} eV/A^4")
hw = np.sqrt(hb2 * k / mass)
print(f"kT = {1/beta:.6f} eV, beta = {beta:.4f} 1/eV, hbar^2/(u A^2) = {hb2:.6e} eV")
print(f"hbar w = {hw:.5f} eV, beta hbar w = {beta*hw:.4f}")

# P = 3: direct quadrature over the three beads
ax = np.linspace(-1.0, 1.2, 56)
X3 = np.stack(np.meshgrid(ax, ax, ax, indexing='ij'), -1).reshape(-1, 3)
w3q = np.exp(-0.5 * mass * 3 / (beta * hb2) * ((X3 - np.roll(X3, 1, 1))**2).sum(1)
             - beta * V(X3).mean(1))
for t in (-0.3, 0.3):
    lhs = np.exp(lnZ(beta * (1 + t), 3) - lnZ(beta, 3))
    rhs = np.average(np.exp(np.minimum(scaledU(X3, 0.0) - scaledU(X3, t), 600.0)),
                     weights=w3q) / np.sqrt(1 + t)
    assert abs(rhs / lhs - 1) < 1e-8
    print(f"P=3 t={t:+.1f}: Z ratio transfer {lhs:.9f}, scaled average {rhs:.9f}")
U3b = analytic(X3)
vir3, ex3, co3 = thermo(U3b[0], U3b[1], w3q), exactP(3), bias_coef(U3b, w3q)
assert np.allclose(vir3, ex3, rtol=0, atol=1e-7)
B = [(thermo(*fd(X3, h), w3q) - vir3) / h**2 for h in (0.02, 0.04)]
num3 = (4 * B[0] - B[1]) / 3
assert np.allclose(num3, co3, rtol=1e-4, atol=1e-7)
print(f"P=3 beta E: estimator {vir3[0]:.8f}, transfer {ex3[0]:.8f}")
print(f"P=3 C (kB): estimator {vir3[1]:.8f}, transfer {ex3[1]:.8f}")
print(f"P=3 a: formula {co3[0]:.7f}, measured {num3[0]:.7f}")
print(f"P=3 b: formula {co3[1]:.7f}, measured {num3[1]:.7f}")
rich = []
for h in (0.06, 0.03):
    A1, A2 = fd(X3, h), fd(X3, 2 * h)
    rich.append(thermo((4 * A1[0] - A2[0]) / 3, (4 * A1[1] - A2[1]) / 3, w3q) - vir3)
ratio = rich[0] / rich[1]
assert np.all(abs(ratio - 16) < 2)
print(f"P=3 Richardson error ratio h=0.06/0.03: E {ratio[0]:.2f}, C {ratio[1]:.2f}")

# coupled harmonic pair, unequal masses: exact Gaussian averages, step h = 0.5
ms, K2, h = np.array([1.0, 16.0]), np.array([[2.0, -1.0], [-1.0, 3.0]]), 0.5
theta = beta * np.sqrt(hb2 * np.linalg.eigvalsh(K2 / np.sqrt(np.outer(ms, ms))))
print(f"pair: m = 1, 16 u, K = [[2,-1],[-1,3]] eV/A^2, beta hbar w = {theta[0]:.4f}, {theta[1]:.4f}")
var = {}
for P in (8, 64, 128):
    S = np.kron(np.diag(ms), ring(P)) * P / (beta * hb2)
    Pc = np.ones((P, P)) / P
    def M(t):
        G = Pc + np.sqrt(1 + t) * (np.eye(P) - Pc)
        return beta * (1 + t) / P * np.kron(K2, G @ G)
    Sig = np.linalg.inv(S + M(0.0))
    B1, B2 = (M(h) - M(-h)) / (2 * h) @ Sig, (M(h) - 2 * M(0.0) + M(-h)) / h**2 @ Sig
    Bp = (M(0.0) - S) @ Sig
    v1, vp = 0.5 * np.sum(B1 * B1.T), 0.5 * np.sum(Bp * Bp.T)
    bE, C = 1 + 0.5 * np.trace(B1), 1 + v1 - 0.5 * np.trace(B2)
    lz = lambda t: -sum(mp.log(4 * mp.sin(mp.pi * j / P)**2 + (mp.mpf(float(th)) * (1 + t) / P)**2)
                        for th in theta for j in range(P)) / 2
    bE0, C0 = -float(mp.diff(lz, 0)), float(mp.diff(lz, 0, 2))
    assert abs(bE - bE0) < 1e-7 and abs(C - C0) < 1e-7 and abs(P + 0.5 * np.trace(Bp) - bE0) < 1e-7
    aj = 4 * np.sin(np.pi * np.arange(1, P) / P)**2
    assert abs(v1 - sum(0.5 + 2 * np.sum(((th / P)**2 / (aj + (th / P)**2))**2) for th in theta)) < 1e-7
    var[P] = (v1, vp)
    print(f"pair P={P}: beta E {bE:.6f} (exact {bE0:.6f}), C {C:.6f} kB (exact {C0:.6f})")
    print(f"pair P={P}: variance in (kT)^2, scaled {v1:.4f}, primitive {vp:.2f}")
assert abs(var[128][0] / var[64][0] - 1) < 0.01 and abs((var[128][1] - var[64][1]) / 64 - 1) < 0.02

# infinite-P limit by sinc DVR, and Trotter order
ij = np.arange(len(grid))[:, None] - np.arange(len(grid))[None, :]
Tk = np.where(ij == 0, np.pi**2 / 3, 2.0 * (-1.0)**ij / np.maximum(ij**2, 1)) * hb2 / (2 * mass * dx**2)
en = np.linalg.eigvalsh(Tk + np.diag(V(grid)))
pw = np.exp(-beta * (en - en[0]))
Em = np.average(en, weights=pw)
exq = np.array([beta * Em, beta**2 * np.average((en - Em)**2, weights=pw)])
trot = (exactP(32) - exq) / (exactP(64) - exq)
assert np.all(abs(trot - 4) < 0.2)
P = 16
ex = exactP(P)
print(f"exact P=inf: E = {Em:.6f} eV, C = {exq[1]:.5f} kB")
print(f"exact P=16:  E = {ex[0]/beta:.6f} eV, C = {ex[1]:.5f} kB")
print(f"Trotter error P=16: E {ex[0]/beta-Em:+.3e} eV, C {ex[1]-exq[1]:+.3e} kB")
print(f"Trotter error ratio P=32/64: E {trot[0]:.3f}, C {trot[1]:.3f}")

# independent samples by rejection from the harmonic ring polymer
rng = np.random.default_rng(12345)
ev, Q = np.linalg.eigh(ring(P) * mass * P / (beta * hb2) + np.eye(P) * beta * k / P)
x0 = 3 * g / (4 * q)
dmin = V(x0) - Vharm(x0)
keep, ntry = [], 0
for _ in range(5):
    y = (rng.standard_normal((250000, P)) / np.sqrt(ev)) @ Q.T
    keep.append(y[rng.random(len(y)) < np.exp(-beta * ((V(y) - Vharm(y)).mean(1) - dmin))])
    ntry += len(y)
X = np.concatenate(keep)
acc, acc0 = len(X) / ntry, np.exp(lnZ(beta, P) - lnZ(beta, P, Vharm) + beta * dmin)
assert abs(acc - acc0) < 5 * np.sqrt(acc0 * (1 - acc0) / ntry)
nb = 40
N = len(X) // nb * nb
X = X[:N]
print(f"min(V-Vharm) = {dmin:.5f} eV at x = {x0:.3f} A; acceptance {acc:.4f} (exact {acc0:.4f})")
print(f"proposals {ntry}, samples N = {N}, batches {nb}")
U = analytic(X)
berr = lambda fn, *z: np.std([fn(*r) for r in zip(*[u.reshape(nb, -1) for u in z])],
                             axis=0, ddof=1) / np.sqrt(nb)
vir, sig = thermo(U[0], U[1]), berr(thermo, U[0], U[1])
co, sco = bias_coef(U), berr(lambda *r: bias_coef(r), *U)
assert np.all(abs(vir - ex) < 4.5 * sig)
print(f"<U1> = {U[0].mean():.5f}, var U1 = {U[0].var():.5f}, <U2> = {U[1].mean():.5f}")
print(f"<U3> = {U[2].mean():.5f}, <U4> = {U[3].mean():.5f}, cov(U1,U3) = {np.cov(U[0],U[2])[0,1]:.5f}")
print(f"a = {co[0]:.5f} +- {sco[0]:.5f}, a kT = {co[0]/beta:.4e} eV, b = {co[1]:.5f} +- {sco[1]:.5f}")
print(f"virial: E = {vir[0]/beta:.6f} +- {sig[0]/beta:.6f} eV, C = {vir[1]:.4f} +- {sig[1]:.4f} kB")
D, th_h = {}, {}
for h in (0.02, 0.04, 0.1, 0.5):
    D[h] = fd(X, h)
    th_h[h] = thermo(*D[h])
    s = th_h[h] - vir
    print(f"h={h}: E {th_h[h][0]/beta:.6f} eV, shift {s[0]/beta:.3e}, a h^2 kT {co[0]*h*h/beta:.3e} eV")
    print(f"h={h}: C {th_h[h][1]:.5f} kB, shift {s[1]:.3e}, b h^2 {co[1]*h*h:.3e} kB")
num = (4 * (th_h[0.02] - vir) / 0.02**2 - (th_h[0.04] - vir) / 0.04**2) / 3
assert np.allclose(num, co, rtol=1e-3, atol=1e-6)
assert np.all(abs(th_h[0.1] - co * 0.01 - ex) < 4.5 * sig)
print(f"main, h=0.1: E = {th_h[0.1][0]/beta:.5f} eV = {th_h[0.1][0]/beta/hartree:.4e} hartree")
print(f"main, h=0.1: C = {th_h[0.1][1]:.4f} kB = {th_h[0.1][1]*kB:.3e} eV/K")
# all-orders step error of D1 from the expansion about the centroid
xc = X.mean(1, keepdims=True)
d = X - xc
w3, w4 = ((-g + 4 * q * xc) * d * d * d).mean(1), q * ((d * d)**2).mean(1)
h = 0.5
full = beta * (w4 * h * h + w3 * (((1 + h)**2.5 - (1 - h)**2.5) / (2 * h) - 2.5))
assert np.max(abs(D[h][0] - U[0] - full)) < 1e-11
print(f"<w3> = {w3.mean():.4e} eV, <w4> = {w4.mean():.4e} eV")

# round-off; steps 2^-n keep 1 +- h exact
rms = lambda z: np.sqrt(np.mean(z * z))
ns = np.arange(2, 29)
hs = 2.0**(-ns)
err = np.array([[rms(z - u[:2000]) for z, u in zip(fd(X[:2000], hh), U)] for hh in hs])
m1, m2 = ns >= 20, (ns >= 14) & (ns <= 22)
sl1 = np.polyfit(np.log(hs[m1]), np.log(err[m1, 0]), 1)[0]
sl2 = np.polyfit(np.log(hs[m2]), np.log(err[m2, 1]), 1)[0]
assert abs(sl1 + 1) < 0.3 and abs(sl2 + 2) < 0.3
R1, R2 = np.median(err[m1, 0] * hs[m1]), np.median(err[m2, 1] * hs[m2]**2)
T1, T2 = rms(U[2][:2000]) / 6, rms(U[3][:2000]) / 12
ho = np.array([(R1**2 / (2 * T1**2))**(1 / 6), (R2 / T2)**0.25])
hb = hs[err.argmin(0)]
assert np.all(abs(np.log(hb / ho)) < np.log(3))   # octave grid, erratic rounding of beta*(1+-h) and sqrt(1+-h)
print(f"round-off slopes: D1 {sl1:.2f}, D2 {sl2:.2f}; R1 = {R1:.1e}, R2 = {R2:.1e}")
print(f"T1 = {T1:.4f}, T2 = {T2:.4f}; predicted best h: D1 {ho[0]:.1e}, D2 {ho[1]:.1e}")
print(f"scanned best h: D1 {hb[0]:.1e} (rms {err[:,0].min():.1e}), D2 {hb[1]:.1e} (rms {err[:,1].min():.1e})")

# independent noise on every potential call of the estimator
sigma = 1e-3
s2 = beta**2 * sigma**2 / P
A = s2 / 2 + np.sqrt(6 * s2 / N)
hstar = (A / abs(co[1]))**0.25
print(f"sigma_V = {sigma:.0e} eV, s = {np.sqrt(s2):.5f}, A = {A:.3e}, h* = {hstar:.3f}")
print(f"error scale at h*: 2 sqrt(A|b|) = {2*np.sqrt(A*abs(co[1])):.4f} kB")
noisy = lambda z: V(z) + sigma * rng.standard_normal(z.shape)
for h in (0.02, hstar):
    c1, c2 = fd(X, h)
    n1, n2 = fd(X, h, noisy)
    pb, pv = s2 * (1 + h * h) / (2 * h * h), s2 * (6 + 2 * h * h) / h**4
    gain, sg = n1.var() - c1.var(), np.sqrt((4 * c1.var() * pb + 2 * pb**2) / N)
    assert abs(gain - pb) < 5 * sg and abs((n2 - c2).var() / pv - 1) < 5 * np.sqrt(2 / N)
    assert abs((n1 - c1).mean()) < 5 * np.sqrt(pb / N)
    Cn = thermo(n1, n2)[1]
    assert abs(Cn - thermo(c1, c2)[1] - pb) < 5 * np.sqrt(sg**2 + pv / N)
    print(f"h={h:.3f}: var D1 gain {gain:.5f} +- {sg:.5f}, formula {pb:.5f}")
    print(f"h={h:.3f}: D2 noise rms {(n2-c2).std():.4f}, formula {np.sqrt(pv):.4f}, on mean {np.sqrt(pv/N):.4f}")
    print(f"h={h:.3f}: noisy C - virial C = {Cn-vir[1]:+.4f} kB")
print("tests ok")
```

Running it gives:

```
T = 300 K, m = 1 u, k = 2 eV/A^2, g = 2 eV/A^3, q = 4 eV/A^4
kT = 0.025852 eV, beta = 38.6817 1/eV, hbar^2/(u A^2) = 4.180159e-03 eV
hbar w = 0.09143 eV, beta hbar w = 3.5369
P=3 t=-0.3: Z ratio transfer 1.695694156, scaled average 1.695694156
P=3 t=+0.3: Z ratio transfer 0.633884193, scaled average 0.633884193
P=3 beta E: estimator 1.62061790, transfer 1.62061790
P=3 C (kB): estimator 0.76678086, transfer 0.76678086
P=3 a: formula 0.0266135, measured 0.0266135
P=3 b: formula 0.0731316, measured 0.0731316
P=3 Richardson error ratio h=0.06/0.03: E 16.05, C 16.05
pair: m = 1, 16 u, K = [[2,-1],[-1,3]] eV/A^2, beta hbar w = 0.9803, 3.5667
pair P=8: beta E 2.922256 (exact 2.922256), C 1.386592 kB (exact 1.386592)
pair P=8: variance in (kT)^2, scaled 1.3088, primitive 6.46
pair P=64: beta E 2.965144 (exact 2.965144), C 1.305572 kB (exact 1.305572)
pair P=64: variance in (kT)^2, scaled 1.2707, primitive 62.34
pair P=128: beta E 2.965673 (exact 2.965673), C 1.304536 kB (exact 1.304536)
pair P=128: variance in (kT)^2, scaled 1.2702, primitive 126.34
exact P=inf: E = 0.050098 eV, C = 0.31578 kB
exact P=16:  E = 0.049671 eV, C = 0.34816 kB
Trotter error P=16: E -4.275e-04 eV, C +3.238e-02 kB
Trotter error ratio P=32/64: E 3.982, C 3.966
min(V-Vharm) = -0.02637 eV at x = 0.375 A; acceptance 0.3272 (exact 0.3278)
proposals 1250000, samples N = 409000, batches 40
<U1> = 1.42384, var U1 = 0.99979, <U2> = 1.15493
<U3> = 0.31683, <U4> = 0.00237, cov(U1,U3) = 0.23675
a = 0.05280 +- 0.00008, a kT = 1.3651e-03 eV, b = 0.07872 +- 0.00047
virial: E = 0.049735 +- 0.000039 eV, C = 0.3449 +- 0.0042 kB
h=0.02: E 0.049736 eV, shift 5.460e-07, a h^2 kT 5.460e-07 eV
h=0.02: C 0.34489 kB, shift 3.149e-05, b h^2 3.149e-05 kB
h=0.04: E 0.049737 eV, shift 2.184e-06, a h^2 kT 2.184e-06 eV
h=0.04: C 0.34498 kB, shift 1.260e-04, b h^2 1.259e-04 kB
h=0.1: E 0.049749 eV, shift 1.365e-05, a h^2 kT 1.365e-05 eV
h=0.1: C 0.34564 kB, shift 7.876e-04, b h^2 7.872e-04 kB
h=0.5: E 0.050076 eV, shift 3.412e-04, a h^2 kT 3.413e-04 eV
h=0.5: C 0.36482 kB, shift 1.997e-02, b h^2 1.968e-02 kB
main, h=0.1: E = 0.04975 eV = 1.8282e-03 hartree
main, h=0.1: C = 0.3456 kB = 2.979e-05 eV/K
<w3> = -6.5352e-05 eV, <w4> = 1.3855e-03 eV
round-off slopes: D1 -1.03, D2 -2.00; R1 = 1.2e-16, R2 = 2.9e-16
T1 = 0.0924, T2 = 0.0046; predicted best h: D1 9.6e-06, D2 5.0e-04
scanned best h: D1 7.6e-06 (rms 1.7e-11), D2 4.9e-04 (rms 1.7e-09)
sigma_V = 1e-03 eV, s = 0.00967, A = 8.380e-05, h* = 0.181
error scale at h*: 2 sqrt(A|b|) = 0.0051 kB
h=0.020: var D1 gain 0.11657 +- 0.00110, formula 0.11694
h=0.020: D2 noise rms 59.2678, formula 59.2230, on mean 0.0926
h=0.020: noisy C - virial C = +0.1507 kB
h=0.181: var D1 gain 0.00143 +- 0.00012, formula 0.00148
h=0.181: D2 noise rms 0.7298, formula 0.7299, on mean 0.0011
h=0.181: noisy C - virial C = +0.0046 kB
tests ok
```
